# How the k-mesh limits the field in Berry-phase permittivity calculations: verification in Python

```python
"""
Result under test: a Berry-phase finite-field calculation with N k-points
along the field, cell length a and gap Eg has the field scale Eg/(e N a).
The local minimum of the two-band functional is actually lost at a field that
tends to 2 pi Eg/(e N a) for large N, where Eg is the smallest direct gap.

Symbols: F = e*field*a (eV); u_k occupied state; v_k empty partner;
W = sum_k <u_k|H_k|u_k> + N F phi/(2 pi), the energy of one spin on a string;
phi = -Im ln prod_k <u_k|u_(k+1)> = 2 pi x/a, with x the Wannier centre.
The chain has site energies +half_gap and -half_gap, equal hoppings t, and
the second site at the fraction tau of the cell.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

rng = np.random.default_rng(4)


def build(N, half_gap, t, tau):
    k = 2*np.pi*np.arange(N)/N
    H = np.zeros((N, 2, 2), complex)
    H[:, 0, 0], H[:, 1, 1] = half_gap, -half_gap
    H[:, 0, 1] = t*(1 + np.exp(-1j*k))
    H[:, 1, 0] = H[:, 0, 1].conj()
    site_phase = np.exp(-2j*np.pi*np.array([0.0, tau])/N)
    return H, site_phase


def ground(H):
    return np.linalg.eigh(H)[1][:, :, 0]


def overlap(left, right, site_phase):
    return np.sum(left.conj()*site_phase*np.roll(right, -1, axis=0), axis=1)


def band_energy(u, H):
    return np.einsum('ki,kij,kj->', u.conj(), H, u).real


def energy(u, H, site_phase, F):
    phi = -np.angle(overlap(u, u, site_phase)).sum()
    return band_energy(u, H) + len(u)*F*phi/(2*np.pi)


def partner(u):
    return np.stack([-u[:, 1].conj(), u[:, 0].conj()], axis=1)


def move(u, z):
    N = len(u)
    new = u + (z[:N] + 1j*z[N:])[:, None]*partner(u)
    return new/np.linalg.norm(new, axis=1)[:, None]


def derivatives(u, H, site_phase, F):
    """Gradient and Hessian of W for u_k -> u_k + c_k v_k, c = x + i y."""
    N, v = len(u), partner(u)
    Hu = np.einsum('kij,kj->ki', H, u)
    Hv = np.einsum('kij,kj->ki', H, v)
    huu = np.sum(u.conj()*Hu, axis=1).real
    hvv = np.sum(v.conj()*Hv, axis=1).real
    hvu = np.sum(v.conj()*Hu, axis=1)
    S = overlap(u, u, site_phase)
    right = overlap(u, v, site_phase)/S
    left = overlap(v, u, site_phase)/S
    both = overlap(v, v, site_phase)/S
    C = np.hstack([np.eye(N), 1j*np.eye(N)])
    Cn = np.roll(C, -1, axis=0)
    linear = right[:, None]*Cn + left[:, None]*C.conj()
    K = N*F/(2*np.pi)
    grad = 2*np.real(hvu[:, None]*C.conj()).sum(0) - K*linear.imag.sum(0)
    second = C.conj().T @ (both[:, None]*Cn) - 0.5*linear.T @ linear
    Q = np.diag(np.tile(hvv - huu, 2)) - K*second.imag
    return grad, Q + Q.T


def stable_state(u, H, site_phase, F):
    """Newton search near u; returns None when no nearby minimum is found."""
    N = len(u)
    for _ in range(20):
        grad, hess = derivatives(u, H, site_phase, F)
        if np.max(np.abs(grad)) < 1e-9:
            return u if np.linalg.eigvalsh(hess)[0] > 0 else None
        z = -np.linalg.solve(hess, grad)
        if np.max(np.hypot(z[:N], z[N:])) > 0.5:
            return None
        u = move(u, z)
    return None


def critical_F(N, half_gap, t, tau):
    """Follow the minimum from zero field until it is lost."""
    H, site_phase = build(N, half_gap, t, tau)
    u, F = ground(H), 0.0
    step = 2*half_gap/N
    smallest = 1e-5*step
    while step > smallest:
        trial = stable_state(u, H, site_phase, F + step)
        if trial is None:
            step /= 2
        else:
            u, F = trial, F + step
    return F


def follow(N, half_gap, t, tau, F, steps=20):
    H, site_phase = build(N, half_gap, t, tau)
    u = ground(H)
    for value in np.linspace(0, F, steps + 1)[1:]:
        u = stable_state(u, H, site_phase, value)
        assert u is not None
    return u, H, site_phase


def response(N, half_gap, t, tau, F):
    """-(x/a)/F from a pair of opposite fields, per eV."""
    phases = []
    for value in (F, -F):
        u, H, site_phase = follow(N, half_gap, t, tau, value)
        phases.append(-np.angle(np.prod(overlap(u, u, site_phase))))
    difference = np.angle(np.exp(1j*(phases[0] - phases[1])))
    return -difference/(4*np.pi*F)


def descend(u, H, site_phase, F, steps=4000):
    """Gradient descent; link phases are followed continuously."""
    old = np.angle(overlap(u, u, site_phase))
    total, start_band = 0.0, band_energy(u, H)
    K, change, lowest = len(u)*F/(2*np.pi), 0.0, 0.0
    for _ in range(steps):
        z = -0.01*derivatives(u, H, site_phase, F)[0]
        size = np.linalg.norm(z)
        if size > 0.1:
            z *= 0.1/size
        u = move(u, z)
        new = np.angle(overlap(u, u, site_phase))
        total -= np.angle(np.exp(1j*(new - old))).sum()
        old = new
        change = band_energy(u, H) - start_band + K*total
        lowest = min(lowest, change)
    return u, -lowest


def tunnel_exponent(half_gap, t, F):
    """(2/F) times the integral of the decay constant over the gap."""
    def kappa(e):
        return 2*np.arcsinh(np.sqrt(max(half_gap**2 - e**2, 0))/(2*t))
    return 2*quad(kappa, -half_gap, half_gap)[0]/F


def sweep_probability(half_gap, t, F, steps=8000):
    """Schroedinger evolution through one Bloch cycle at constant field."""
    def ham(k):
        x = 2*t*np.cos(k/2)
        return np.array([[half_gap, x], [x, -half_gap]])
    psi = np.linalg.eigh(ham(0))[1][:, 0].astype(complex)
    dk = 2*np.pi/steps
    for j in range(steps):
        h = ham((j + 0.5)*dk)
        e = np.hypot(h[0, 0], h[0, 1])
        angle = e*dk/F
        psi = np.cos(angle)*psi - 1j*np.sin(angle)/e*(h @ psi)
    upper = np.linalg.eigh(ham(2*np.pi))[1][:, 1]
    return abs(upper @ psi)**2


# Example inputs (round values in the regime of silica)
gap, cell_A, N0, hop, tau = 9.0, 5.0, 10, 2.0, 0.5
half = gap/2
cell_m = cell_A*const.angstrom


def to_MVcm(F):
    return F/cell_m/1e8


F_scale = gap/N0
field_scale = to_MVcm(F_scale)

# Derivatives against finite differences of the energy
H, sp = build(6, half, hop, tau)
u = move(ground(H), 0.1*rng.normal(size=12))
direction = rng.normal(size=12)
direction /= np.linalg.norm(direction)
grad, hess = derivatives(u, H, sp, 2.0)
h = 1e-3
Wp, W0, Wm = [energy(move(u, s*direction), H, sp, 2.0) for s in (h, 0, -h)]
assert abs((Wp - Wm)/(2*h) - grad @ direction) < 1e-3
curvature = direction @ hess @ direction
assert abs((Wp - 2*W0 + Wm)/h**2 - curvature) < 1e-3*max(1, abs(curvature))

# Flat bands: analytic threshold against numerical continuation
flat = {}
for N, offset in ((10, 0.0), (10, 0.5), (12, 0.0)):
    separation = np.arange(N) + offset
    best = np.max(np.sin(2*np.pi*separation/N))
    formula = 2*np.pi*gap/(N*best)
    flat[N, offset] = critical_F(N, half, 0.0, offset)
    assert abs(flat[N, offset]/formula - 1) < 1e-4

# Dispersive chain: mesh dependence and large-N limit
meshes = (10, 20, 40, 80)
Fc = {N: critical_F(N, half, hop, tau) for N in meshes}
ratio = {N: Fc[N]*N/gap for N in meshes}
limit = 2*ratio[80] - ratio[40]
assert abs(limit/(2*np.pi) - 1) < 0.02
assert abs(ratio[80] - 2*np.pi) < abs(ratio[20] - 2*np.pi)
hop_ratio = {t: critical_F(N0, half, t, tau)*N0/gap for t in (1.0, 3.0)}
assert min(list(hop_ratio.values()) + [ratio[10]]) > 1

# A disturbed state relaxes below the threshold and runs away above it
u_ref, H, sp = follow(N0, half, hop, tau, 0.95*Fc[N0])
kicked = move(u_ref, 0.01*rng.normal(size=2*N0))
u_end, drop_below = descend(kicked, H, sp, 0.95*Fc[N0])
distance = np.max(1 - np.abs(np.sum(u_end.conj()*u_ref, axis=1)))
assert distance < 1e-6
drop_above = descend(kicked, H, sp, 1.05*Fc[N0])[1]
assert drop_above > gap

# Small-field response against the continuum sum over states


def state_sum(k):
    x = 2*hop*np.cos(k/2)
    values, vectors = np.linalg.eigh(np.array([[half, x], [x, -half]]))
    dH = -hop*np.sin(k/2)*np.array([[0, 1], [1, 0]])
    spacing = values[1] - values[0]
    return 2*(vectors[:, 1] @ dH @ vectors[:, 0])**2/spacing**3


r_exact = quad(state_sum, 0, 2*np.pi)[0]/(2*np.pi)
r80 = response(80, half, hop, tau, 0.01)
r10 = response(N0, half, hop, tau, 0.01)
r10_scale = response(N0, half, hop, tau, F_scale)
assert abs(r80/r_exact - 1) < 0.01
assert abs(r80/r_exact - 1) < abs(r10/r_exact - 1)

# Tunnelling exponent against time evolution, on a smaller gap
F_test = tunnel_exponent(2.0, 2.0, 1.0)/6
P_test = sweep_probability(2.0, 2.0, F_test)
exponent_test = tunnel_exponent(2.0, 2.0, F_test)
assert abs(-np.log(P_test)/exponent_test - 1) < 0.03

# Effects outside the clamped-ion model. The lifetimes assume incoherent loss
# between Bloch cycles (scattering or escape to higher bands or contacts). In
# the closed two-band chain the cycles add coherently, and away from resonances
# the state does not decay.
h_eVs = const.h/const.e


def lifetime(F, t=hop):
    return h_eVs/F*np.exp(tunnel_exponent(half, t, F))


mass = const.hbar**2*half/(hop**2*const.e*cell_m**2)/const.m_e
heavy_hop = 1.5
heavy_mass = mass*(hop/heavy_hop)**2
semilocal_gap = 6.0
breakdown = 10.0
F_break = breakdown*1e8*cell_m
born, spring, gap_slope = 4.0, 40.0, 5.0
ion_shift = born*(F_scale/cell_A)/spring
gap_shift = gap_slope*ion_shift

print(f"Gap: {gap:.1f} eV")
print(f"Cell length: {cell_A:.1f} angstrom")
print(f"k-points along field: {N0}")
print(f"Ring length N a: {N0*cell_A/10:.1f} nm")
print(f"Energy e*field*a at field scale: {F_scale:.2f} eV")
print(f"Field scale Eg/(e N a): {field_scale:.1f} MV/cm")
print(f"Same field scale: {field_scale/10:.2f} V/nm")
print(f"2 pi times field scale: {2*np.pi*field_scale:.1f} MV/cm")
print(f"Flat bands, N=10, same site: {to_MVcm(flat[10, 0.0]):.1f} MV/cm")
print(f"Flat bands, N=10, half-cell offset: {to_MVcm(flat[10, 0.5]):.1f} MV/cm")
print(f"Chain hopping: {hop:.1f} eV")
print(f"Largest direct gap of chain: {2*np.hypot(half, 2*hop):.2f} eV")
for N in meshes:
    print(f"N={N}: scale {to_MVcm(gap/N):.2f} MV/cm, "
          f"minimum lost {to_MVcm(Fc[N]):.2f} MV/cm, ratio {ratio[N]:.3f}")
print(f"Ratio extrapolated to large N: {limit:.3f} (2 pi = {2*np.pi:.3f})")
for t, value in hop_ratio.items():
    print(f"Ratio at N=10, hopping {t:.1f} eV: {value:.3f}")
print(f"State mismatch after descent at 0.95 threshold: {distance:.1e}")
print(f"Energy drop at 1.05 threshold: at least {drop_above:.1f} eV")
print(f"Response -(x/a)/F, sum over states: {r_exact:.6f} 1/eV")
print(f"Response, N=10 small field: {r10:.6f} 1/eV")
print(f"Response, N=80 small field: {r80:.6f} 1/eV")
print(f"Mesh error of response, N=10: {100*(r10/r_exact-1):.2f} %")
print(f"Mesh error of response, N=80: {100*(r80/r_exact-1):.3f} %")
print(f"Nonlinear change at field scale, N=10: {100*(r10_scale/r10-1):.2f} %")
print(f"Tunnelling test: exponent {exponent_test:.3f}, "
      f"from evolution {-np.log(P_test):.3f}")
print(f"Tunnelling exponent at field scale: "
      f"{tunnel_exponent(half, hop, F_scale):.2f}")
print(f"Tunnelling lifetime at field scale (incoherent cycles): {lifetime(F_scale):.2e} s")
print(f"Tunnelling exponent at N=10 threshold: "
      f"{tunnel_exponent(half, hop, Fc[N0]):.2f}")
print(f"Tunnelling lifetime at N=10 threshold (incoherent cycles): {lifetime(Fc[N0]):.2e} s")
print(f"Band-edge mass of chain: {mass:.3f} electron masses")
print(f"Heavier band: hopping {heavy_hop:.1f} eV, mass {heavy_mass:.3f}")
print(f"Lifetime at field scale, heavier band (incoherent cycles): "
      f"{lifetime(F_scale, heavy_hop):.2e} s")
print(f"Rough semilocal gap: {semilocal_gap:.1f} eV")
print(f"Field scale with that gap: {to_MVcm(semilocal_gap/N0):.1f} MV/cm")
print(f"Rough laboratory breakdown field: {breakdown:.0f} MV/cm")
print(f"Tunnelling lifetime at that field (incoherent cycles): {lifetime(F_break):.2e} s")
print(f"Ion inputs: charge {born:.0f} e, spring {spring:.0f} eV/angstrom^2, "
      f"gap slope {gap_slope:.0f} eV/angstrom")
print(f"Ion displacement at field scale: {ion_shift:.4f} angstrom")
print(f"Resulting gap change: {gap_shift:.3f} eV")
print(f"Resulting change of field scale: {to_MVcm(gap_shift/N0):.2f} MV/cm")
print("checks complete")
```

Printed output:

```
Gap: 9.0 eV
Cell length: 5.0 angstrom
k-points along field: 10
Ring length N a: 5.0 nm
Energy e*field*a at field scale: 0.90 eV
Field scale Eg/(e N a): 18.0 MV/cm
Same field scale: 1.80 V/nm
2 pi times field scale: 113.1 MV/cm
Flat bands, N=10, same site: 118.9 MV/cm
Flat bands, N=10, half-cell offset: 113.1 MV/cm
Chain hopping: 2.0 eV
Largest direct gap of chain: 12.04 eV
N=10: scale 18.00 MV/cm, minimum lost 109.23 MV/cm, ratio 6.068
N=20: scale 9.00 MV/cm, minimum lost 58.89 MV/cm, ratio 6.543
N=40: scale 4.50 MV/cm, minimum lost 29.13 MV/cm, ratio 6.474
N=80: scale 2.25 MV/cm, minimum lost 14.37 MV/cm, ratio 6.386
Ratio extrapolated to large N: 6.298 (2 pi = 6.283)
Ratio at N=10, hopping 1.0 eV: 6.388
Ratio at N=10, hopping 3.0 eV: 5.551
State mismatch after descent at 0.95 threshold: 1.1e-16
Energy drop at 1.05 threshold: at least 8774.8 eV
Response -(x/a)/F, sum over states: 0.003860 1/eV
Response, N=10 small field: 0.003740 1/eV
Response, N=80 small field: 0.003858 1/eV
Mesh error of response, N=10: -3.12 %
Mesh error of response, N=80: -0.050 %
Nonlinear change at field scale, N=10: 0.45 %
Tunnelling test: exponent 6.000, from evolution 5.979
Tunnelling exponent at field scale: 31.40
Tunnelling lifetime at field scale (incoherent cycles): 1.99e-01 s
Tunnelling exponent at N=10 threshold: 5.17
Tunnelling lifetime at N=10 threshold (incoherent cycles): 1.34e-13 s
Band-edge mass of chain: 0.343 electron masses
Heavier band: hopping 1.5 eV, mass 0.610
Lifetime at field scale, heavier band (incoherent cycles): 5.49e+02 s
Rough semilocal gap: 6.0 eV
Field scale with that gap: 12.0 MV/cm
Rough laboratory breakdown field: 10 MV/cm
Tunnelling lifetime at that field (incoherent cycles): 2.90e+10 s
Ion inputs: charge 4 e, spring 40 eV/angstrom^2, gap slope 5 eV/angstrom
Ion displacement at field scale: 0.0180 angstrom
Resulting gap change: 0.090 eV
Resulting change of field scale: 0.18 MV/cm
checks complete
```
